# Compressibility and quantum capacitance of carriers

## Statement

**Premises and conventions.** The carriers are non-interacting fermions in thermal equilibrium in an isotropic parabolic band of mass $m$. The degeneracy $g$ counts spin and valleys together, $e>0$ is the elementary charge, and $\eta$ is the chemical potential $\mu$, measured from the band or subband bottom, divided by $kT$. The Fermi-Dirac integrals are normalised as

$$F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad \frac{dF_j}{d\eta}=F_{j-1}.$$

**Three dimensions.** With $n=N_cF_{1/2}(\eta)$ and $N_c=g(mkT/2\pi\hbar^2)^{3/2}$, the isothermal compressibility is

$$\kappa_T=\frac{1}{n^2}\left(\frac{\partial n}{\partial\mu}\right)_T=\frac{1}{nkT}\,\frac{F_{-1/2}(\eta)}{F_{1/2}(\eta)}. \tag{1}$$

It tends to $1/(nkT)$ for $\eta\to-\infty$ and to $3/(2nE_F)$ for $T\to0$ at fixed $n$, where $E_F$ is the Fermi energy measured from the band bottom. The adiabatic bulk modulus is $K_S=5P/3$ at every temperature.

**Two dimensions.** Let $D=gm/(2\pi\hbar^2)$ be the density of states of one subband per area and energy, $n_s$ the sheet density, and $u=n_s/(DkT)$. Then $u=\ln(1+e^\eta)$, and the quantum capacitance per area is

$$C_Q=e^2\left(\frac{\partial n_s}{\partial\mu}\right)_T=\frac{e^2D}{1+e^{-\eta}}=e^2D\left(1-e^{-u}\right). \tag{2}$$

It is the compressibility in electrical form, $C_Q=e^2n_s^2\kappa_T$. The adiabatic modulus is $K_S=2P$, with $P$ the force per length.

**Response at fixed $T$.** The logarithmic slopes of $C_Q$ are

$$\frac{\partial\ln C_Q}{\partial\ln n_s}=r,\qquad \frac{\partial\ln C_Q}{\partial\ln m}=1-r,\qquad r=\frac{u}{e^u-1}, \tag{3}$$

where the first is taken at fixed $m$ and the second at fixed $n_s$. The share $r$ falls from 1 to 0 as $u$ rises from 0 to infinity.

**Gate capacitance.** An insulator of thickness $d$ and relative permittivity $\varepsilon_r$ separates a metal gate from a thin electron sheet. If no other charge responds, then

$$\frac1C=\frac1{C_i}+\frac1{C_Q},\qquad C_i=\frac{\varepsilon_r\varepsilon_0}{d}. \tag{4}$$

## Proof

**Compressibility.** By definition $\kappa_T=(1/n)(\partial n/\partial P)_T$. At constant temperature the Gibbs-Duhem relation gives $dP=n\,d\mu$, hence $\kappa_T=(1/n^2)(\partial n/\partial\mu)_T$. Since $\partial n/\partial\mu=N_cF_{-1/2}/(kT)$, equation (1) follows. For $\eta\to-\infty$ both integrals tend to $e^\eta$, and their ratio tends to 1. For $\eta\to\infty$, $F_j\to\eta^{j+1}/\Gamma(j+2)$, so the ratio tends to $3/(2\eta)$, while $\eta kT\to E_F$.

**Adiabatic modulus.** The density of states per volume is $a\sqrt\varepsilon$ with a constant $a$. The grand potential gives the pressure, and one integration by parts turns it into the energy:

$$P=kT\int_0^\infty a\sqrt{\varepsilon}\,\ln\!\left(1+e^{\eta-\varepsilon/kT}\right)d\varepsilon=\frac23\int_0^\infty\frac{a\,\varepsilon^{3/2}\,d\varepsilon}{1+e^{\varepsilon/kT-\eta}}=\frac{2U}{3V}.$$

At constant entropy and particle number $dU=-P\,dV$. Inserting $U=\tfrac32PV$ gives $dP/P=-\tfrac53\,dV/V$, so $K_S=-V(\partial P/\partial V)_S=5P/3$. In two dimensions the density of states is constant. The same integration gives $P=U/A$ for area $A$, and $dU=-P\,dA$ then yields $K_S=2P$.

**Quantum capacitance.** Integrating the constant density of states over the Fermi function gives $n_s=DkT\ln(1+e^\eta)$. Its derivative with respect to $\mu$ is $D/(1+e^{-\eta})$. Because $e^\eta=e^u-1$, this equals $D(1-e^{-u})$, which proves (2).

**Slopes.** Differentiating $\ln(1-e^{-u})$ gives $\partial\ln C_Q/\partial\ln u=r$. At fixed $T$, $u$ is proportional to $n_s/m$, and the prefactor $D$ is proportional to $m$, which gives (3). The reciprocal $1/r=(e^u-1)/u=\int_0^1e^{us}\,ds$ increases from 1 without bound, so $r$ decreases from 1 to 0.

**Series rule.** Let $w=\mu-E_1$ be the height of the Fermi level above the subband bottom $E_1$. The gate voltage supplies the insulator drop and the shift of $w$:

$$V_G=V_0+\frac{en_s}{C_i}+\frac{w}{e},$$

with $V_0$ constant at fixed temperature. Differentiation with respect to the charge $en_s$ gives (4).

## Question

The inversion layer of a model InGaAs quantum-well transistor is held at 300 K with a sheet density of 10¹² cm$^{-2}$ under an insulator 3 nm thick. The assumed parameters are a mass of 0.05 free-electron masses, $g=$ 2 with one occupied subband, and $\varepsilon_r=$ 15. One thing is changed at a time:

1. the temperature is halved at fixed $n_s$;
2. the density is doubled;
3. the temperature is halved at fixed $w$;
4. the mass is doubled at fixed $n_s$;
5. the insulator thickness is halved at fixed $n_s$;
6. the electron sheet is compressed at constant entropy instead of constant temperature.

In which direction, and by how much, do $C_Q$ and $C$ respond in cases 1 to 5, and the modulus of the sheet in case 6?

## Prediction by reasoning

The starting state has $u=$ 1.85 and $r=$ 0.345. By (2), $C_Q$ is $e^2D$ times the occupation of the subband bottom.

**Cases 1 and 2: a rise, the same in both.** Cooling at fixed density gathers electrons in the low states, and adding electrons also fills the bottom. At fixed mass $C_Q$ depends on $n_s/T$ alone, so the two changes have equal effect. The slope is $r$ at the start and falls as $u$ grows. The factor on $C_Q$ is therefore less than $2^r=$ 1.27.

**Case 3: a smaller rise.** Here $w$ is positive, so cooling raises $\eta=w/kT$ and the occupation of the bottom. But at fixed $w$ cooling also removes electrons. With $f=1/(1+e^{-\eta})$,

$$\frac{1}{Dk}\left(\frac{\partial n_s}{\partial T}\right)_w=\ln(1+e^\eta)-\eta f=-f\ln f-(1-f)\ln(1-f)>0.$$

The final density is lower than in case 1, and so is the final $C_Q$. For a Fermi level below the subband bottom the sign reverses, because cooling then makes $\eta$ more negative.

**Case 4: a rise by less than a factor of 2.** The density of states doubles, but the same electrons spread over more states and the bottom is less occupied. The initial slope is $1-r$. It falls along the way because $u$ decreases, so the factor is less than $2^{1-r}=$ 1.57.

**Case 5: $C_Q$ unchanged, $C$ raised.** The insulator does not enter (2) at fixed density. By (4), the slope of $\ln C$ against $\ln C_i$ is $C_Q/(C_i+C_Q)$, which falls as $C_i$ grows. Its starting value bounds the factor on $C$ by 1.31.

**Gate capacitance in cases 1 to 4.** If $C_Q$ is multiplied by $q>1$, then (4) multiplies $C$ by

$$\frac{q(C_i+C_Q)}{C_i+qC_Q}, \tag{5}$$

which lies between 1 and $q$. The fixed insulator dilutes each rise.

**Case 6: a stiffer sheet.** The thermodynamic identity $K_S-K_T=(T/c)(\partial P/\partial T)_{n_s}^2$ contains the heat capacity per area $c>0$ at fixed density. Since $P=U/A$, the pressure derivative equals $c$, and the modulus rises by $Tc$.

## Prediction by calculation

The starting values are $e^2D=$ 0.0335 F m$^{-2}$, $C_Q=$ 0.0282 F m$^{-2}$, $C_i=$ 0.0443 F m$^{-2}$ and $C=$ 0.0172 F m$^{-2}$. From $\eta=\ln(e^u-1)=$ 1.68 the Fermi level lies $w=$ 43.5 meV above the subband bottom.

In cases 1 and 2, $u$ doubles, and the factor on $C_Q$ is

$$\frac{1-e^{-2u}}{1-e^{-u}}=1+e^{-u}.$$

In case 3, $\eta$ doubles, and the factor is $(1+e^{-\eta})/(1+e^{-2\eta})$. In case 4, $D$ doubles and $u$ halves:

$$\frac{2(1-e^{-u/2})}{1-e^{-u}}=\frac{2}{1+e^{-u/2}}.$$

In case 5, $C_i$ doubles, and (4) multiplies $C$ by $2(C_i+C_Q)/(2C_i+C_Q)$. Equation (5) supplies the last column for the other cases.

| Change | Factor on $C_Q$ | Factor on $C$ |
|---|---:|---:|
| 1. $T$ halved, $n_s$ fixed | 1.16 | 1.09 |
| 2. $n_s$ doubled | 1.16 | 1.09 |
| 3. $T$ halved, $w$ fixed | 1.15 | 1.08 |
| 4. $m$ doubled, $n_s$ fixed | 1.43 | 1.23 |
| 5. $d$ halved, $n_s$ fixed | 1 | 1.24 |

All signs agree with the reasoning, and the factors respect its bounds. Doubling the mass raises $C_Q$ more than doubling the density does, in line with $r<1/2$ at the start.

The sign reversal noted in case 3 can be put in numbers. If the Fermi level starts the same distance below the subband bottom, halving the temperature at fixed $w$ multiplies $C_Q$ by 0.213. Since $C_Q(w)+C_Q(-w)=e^2D$ at each temperature, this loss equals the gain above the bottom, 0.00413 F m$^{-2}$.

For case 6, $P=D(kT)^2F_1(\eta)$ and $K_T=1/\kappa_T=n_s^2(1+e^{-\eta})/D$, so

$$\frac{K_S}{K_T}=\frac{2F_1(\eta)}{u^2(1+e^{-\eta})}.$$

This ratio tends to 2 for $\eta\to-\infty$ and to 1 for $\eta\to\infty$. At the starting state it is 1.42: holding the entropy instead of the temperature stiffens the sheet by 41.6 percent.